# In-plane mass of the lowest heavy-hole subband from light-hole coupling

**Q.** A hole well grown along [001] seems to need no perturbation theory. The heavy-hole diagonal element of the Luttinger Hamiltonian contains a term in the in-plane $k^2$. Why not read the mass from it?

**A.** Because another contribution has the same order in $k$. To see it we need the matrix elements. I count hole energies upward, write $C=\hbar^2/2m_0$ with $m_0$ the free-electron mass, and use

$$H=C\Big[(\gamma_1+\tfrac52\gamma_2)\mathbf k^2-2\gamma_2\sum_i k_i^2J_i^2-4\gamma_3\sum_{i<j}k_ik_j\{J_i,J_j\}\Big]+V(z),$$

with $\{A,B\}=\tfrac12(AB+BA)$, spin-3/2 matrices $J_i$ and $k_z=-i\,d/dz$. The Luttinger parameters are uniform, with $\gamma_2>0$, $\gamma_1>2\gamma_2$ and $\gamma_1>2\gamma_3>0$. The split-off band and bulk inversion asymmetry are left out. From here on $k^2=k_x^2+k_y^2$.

In a state with $J_z=m_J$, both $J_x^2$ and $J_y^2$ have the diagonal element $\tfrac12(\tfrac{15}{4}-m_J^2)$. This is $\tfrac34$ for heavy holes ($m_J=\pm\tfrac32$) and $\tfrac74$ for light holes ($m_J=\pm\tfrac12$). The coefficients are therefore

- heavy, in plane: $\gamma_1+\tfrac52\gamma_2-\tfrac32\gamma_2=\gamma_1+\gamma_2$;
- heavy, along $z$: $\gamma_1+\tfrac52\gamma_2-\tfrac92\gamma_2=\gamma_1-2\gamma_2\equiv b$;
- light, in plane: $\gamma_1+\tfrac52\gamma_2-\tfrac72\gamma_2=\gamma_1-\gamma_2$;
- light, along $z$: $\gamma_1+\tfrac52\gamma_2-\tfrac12\gamma_2=\gamma_1+2\gamma_2\equiv a$.

The diagonal reading gives $m_0/m_\parallel=\gamma_1+\gamma_2$. There are also off-diagonal elements. Since $\langle\tfrac32|J_x|\tfrac12\rangle=\tfrac{\sqrt3}{2}$ and $\langle\tfrac32|J_y|\tfrac12\rangle=-i\tfrac{\sqrt3}{2}$, and since symmetrizing with $J_z$ multiplies each by $\tfrac12(\tfrac32+\tfrac12)=1$,

$$S\equiv\langle\tfrac32|H|\tfrac12\rangle=-2\sqrt3\,C\gamma_3(k_x-ik_y)k_z .$$

This is linear in the in-plane wave vector. Its square is of order $k^2$, the same order as the diagonal term.

**Q.** There is also a coupling between $\tfrac32$ and $-\tfrac12$. Why single out $S$?

**A.** That element comes from $J_x^2$, $J_y^2$ and $\{J_x,J_y\}$, whose elements between $\tfrac32$ and $-\tfrac12$ are $\tfrac{\sqrt3}2$, $-\tfrac{\sqrt3}2$ and $-i\tfrac{\sqrt3}2$:

$$R=C\big[-\sqrt3\gamma_2(k_x^2-k_y^2)+2\sqrt3\,i\gamma_3k_xk_y\big].$$

It is already quadratic, so in second order it enters the energy at $k^4$.

**Q.** The heavy-hole level is a doublet at $k=0$. Could the two couplings together mix its members and spoil a simple mass?

**A.** $S$ connects $\tfrac32$ with $\tfrac12$, and $-\tfrac12$ with $-\tfrac32$. To go from $\tfrac32$ to $-\tfrac32$ in two steps, one step must be $S$ and the other $R$, which costs $k^3$. In a symmetric well even this vanishes: $R$ contains no $k_z$ and preserves the parity of the envelope, $S$ reverses it, and the path must begin and end on the same envelope. In an asymmetric well a splitting can survive. For a triangular well, diagonalization of the full Hamiltonian gives a splitting that grows by a factor 8.004 when a small $k$ is doubled, as a cubic law requires.

At order $k^2$ the two members thus receive the same shift. Since $|S|^2$ contains $|k_x-ik_y|^2=k^2$, the shift is also isotropic. Other heavy-hole subbands do not enter: the in-plane diagonal term is constant in $z$ and cannot connect orthogonal envelopes.

**Q.** Then carry out the perturbation theory, and keep the factors visible.

**A.** At $k=0$ the problem separates into

$$H_h=Cb\,k_z^2+V,\qquad H_l=Ca\,k_z^2+V+\delta ,$$

with envelopes $h_n$, $l_m$ and energies $E_{hn}$, $E_{lm}$. The constant $\delta\ge0$ allows for a biaxial strain that lifts the light holes relative to the heavy ones. Second order gives

$$E(k)=E_{h1}+C(\gamma_1+\gamma_2)k^2-\sum_m\frac{12\,C^2\gamma_3^2k^2\,|\langle l_m|k_z|h_1\rangle|^2}{E_{lm}-E_{h1}} .$$

Here $12=(2\sqrt3)^2$, and the minus sign is that of second-order repulsion from levels above. Taking out $Ck^2$,

$$\boxed{\frac{m_0}{m_\parallel}=\gamma_1+\gamma_2-\Lambda,\qquad \Lambda=12\gamma_3^2\,C\sum_m\frac{|\langle l_m|k_z|h_1\rangle|^2}{E_{lm}-E_{h1}}}$$

One factor of $C$ remains in $\Lambda$. It makes $\Lambda$ dimensionless, because $C|k_z|^2$ is an energy.

**Q.** You assume that the light-hole levels lie above. Is that guaranteed for an arbitrary $V(z)$?

**A.** Yes, for $\gamma_2>0$ and $\delta\ge0$. Subtraction gives $H_l-H_h=4C\gamma_2k_z^2+\delta$. In the lowest light-hole state

$$E_{l1}=\langle l_1|H_h|l_1\rangle+4C\gamma_2\langle k_z^2\rangle+\delta>\langle l_1|H_h|l_1\rangle\ge E_{h1},$$

the last step being the variational principle. Every term of $\Lambda$ is then non-negative, and they cannot all vanish because $k_zh_1\neq0$. The coupling raises the mass as long as $\Lambda<\gamma_1+\gamma_2$.

A strain of the other sign, $\delta<0$, can bring a light-hole level down to $E_{h1}$. The expansion then fails: levels that are degenerate or nearly so must be diagonalized together.

**Q.** Could $\Lambda$ grow so large that the inverse mass changes sign?

**A.** There is an upper bound that holds for any $V(z)$. Let $f=dh_1/dz$, with $h_1$ real, so that $|\langle l_m|k_z|h_1\rangle|=|\langle l_m|f\rangle|$. For a positive operator $A$, completing the square gives

$$\langle f|A^{-1}|f\rangle=\max_\chi\big[2\langle\chi|f\rangle-\langle\chi|A|\chi\rangle\big]$$

over real $\chi$. Take $A=H_l-E_{h1}$. Replacing it by the smaller operator $H_h-E_{h1}$ can only increase the bracket. That operator has the zero mode $h_1$, which does no harm because $\langle h_1|f\rangle=\int h_1h_1'\,dz=0$. Hence

$$\sum_m\frac{|\langle l_m|f\rangle|^2}{E_{lm}-E_{h1}}\le\sum_{n>1}\frac{|\langle h_n|k_z|h_1\rangle|^2}{E_{hn}-E_{h1}} .$$

The right side follows from a commutator. From $[H_h,z]=-2iCb\,k_z$,

$$\frac{\langle h_n|k_z|h_1\rangle}{E_{hn}-E_{h1}}=\frac{i}{2Cb}\langle h_n|z|h_1\rangle .$$

Insert this and use completeness; the missing $n=1$ term is zero because $\langle h_1|k_z|h_1\rangle=0$. The sum becomes $\frac{i}{2Cb}\langle h_1|k_zz|h_1\rangle$. Now

$$\langle h_1|k_zz|h_1\rangle=-i\int h_1(zh_1)'\,dz=-i\Big(1+\int z\,h_1h_1'\,dz\Big)=-\frac i2,$$

since integration by parts gives $\int zh_1h_1'\,dz=-\tfrac12$. The sum is $1/(4Cb)$, and

$$0<\Lambda\le\frac{3\gamma_3^2}{\gamma_1-2\gamma_2}.$$

For $\gamma_1=7$, $\gamma_2=2$, $\gamma_3=3$ the bound is $27/3=9$, which equals $\gamma_1+\gamma_2$. For these parameters the zone-centre inverse mass cannot become negative, whatever the shape of the well. The bound is no estimate of $\Lambda$ itself.

**Q.** A sum over infinitely many subbands is still not a mass. Can it be done for hard walls?

**A.** Yes, by solving one differential equation in place of the sum. Let $\chi$ vanish at the walls $z=0,L$ and satisfy $(H_l-E_{h1})\chi=f$. Expanding $\chi$ in the $l_m$ shows that

$$\sum_m\frac{|\langle l_m|f\rangle|^2}{E_{lm}-E_{h1}}=\langle f|\chi\rangle .$$

Put $x=\pi z/L$, $\varepsilon=C(\pi/L)^2$ and $d=\delta/\varepsilon$. Then $h_1=\sqrt{2/L}\,\sin x$, $E_{h1}=\varepsilon b$ and $f=\sqrt{2/L}\,(\pi/L)\cos x$. Acting on $\cos x$, the operator $H_l-E_{h1}$ gives the factor $\varepsilon(a-b+d)=\varepsilon(4\gamma_2+d)$. A particular solution is therefore $f/[\varepsilon(4\gamma_2+d)]$.

It does not vanish at the walls, where $\cos x=\pm1$, so we subtract a solution $g$ of the homogeneous equation

$$\frac{d^2g}{dx^2}=-r^2g,\qquad r^2=\frac{\gamma_1-2\gamma_2-d}{\gamma_1+2\gamma_2}.$$

The choice with $g(0)=1$ and $g(\pi)=-1$ is $g=\sin[r(\tfrac\pi2-x)]/\sin(\tfrac{\pi r}2)$, so that

$$\chi=\sqrt{\frac2L}\,\frac{\pi}{L}\,\frac{\cos x-g(x)}{\varepsilon(4\gamma_2+d)} .$$

For the overlap we need $\int_0^\pi\cos^2x\,dx=\tfrac\pi2$ and, with $y=\tfrac\pi2-x$,

$$\int_{-\pi/2}^{\pi/2}\sin y\,\sin ry\,dy=\cos\frac{\pi r}2\Big[\frac1{1-r}-\frac1{1+r}\Big]=\frac{2r\cos(\pi r/2)}{1-r^2}.$$

With $dz=(L/\pi)dx$ the prefactor is $\tfrac2L(\tfrac\pi L)^2\tfrac L\pi=\tfrac2\pi(\tfrac\pi L)^2$. Since $C(\pi/L)^2/\varepsilon=1$,

$$\boxed{\Lambda=\frac{12\gamma_3^2}{4\gamma_2+d}\left[1-\frac{4r\cot(\pi r/2)}{\pi(1-r^2)}\right]}$$

If the offset makes $r^2$ negative, set $r=i\rho$; then $r\cot(\pi r/2)=\rho\coth(\pi\rho/2)$ and the result stays real.

**Q.** At $\delta=0$ the width has disappeared. Should a very wide well not return the bulk mass?

**A.** Between hard walls the width cancels because $C|k_z|^2$ and the energy gaps both scale as $1/L^2$. In the bulk, at fixed $k_z$ and $k\ll|k_z|$, the gap is $4C\gamma_2k_z^2$ and the squared coupling is $12C^2\gamma_3^2k^2k_z^2$. That gives an inverse mass $\gamma_1+\gamma_2-3\gamma_3^2/\gamma_2$, which corresponds to keeping just the 1 in the bracket above.

The cotangent term comes from $g$, the light-hole wave needed to make the admixture vanish at the walls. This wave extends through the whole well for every $L$, so its share does not fade. Widening the well shrinks the range $k\ll\pi/L$ in which the zone-centre mass applies, while the mass itself stays the same.

**Q.** Give me a limit in which I can check the bracket by hand.

**A.** Let $\gamma_2\to0$ with $\delta=0$. Then $r=1-\eta$ with small $\eta$, and $1-r^2=2\eta(1-\eta/2)$. To the order needed, $\cot(\pi r/2)=\tan(\pi\eta/2)\simeq\pi\eta/2$, so

$$\frac{4r\cot(\pi r/2)}{\pi(1-r^2)}\simeq\frac{1-\eta}{1-\eta/2}\simeq1-\frac\eta2 .$$

The bracket is $\eta/2\simeq(1-r^2)/4\simeq\gamma_2/\gamma_1$, because $1-r^2=4\gamma_2/(\gamma_1+2\gamma_2)$. Multiplying by $3\gamma_3^2/\gamma_2$ gives $\Lambda\to3\gamma_3^2/\gamma_1$. This is also what the commutator sum gives when $H_l=H_h$, so in this limit the bound is reached, for any $V(z)$.

In the opposite limit of large $\delta$, $\rho$ grows as $\sqrt d$, the bracket tends to 1, and $\Lambda\simeq12\gamma_3^2\varepsilon/\delta\to0$. The diagonal mass is recovered when strain moves the light holes far away.

**Q.** Now numbers. How large is the correction, and which subband causes it?

**A.** Take the round parameters $(7,2,3)$, $L=10$ nm and $\delta=0$. Then $\varepsilon=3.760$ meV, which puts HH1 at $3\varepsilon=11.28$ meV, LH1 at $11\varepsilon=41.36$ meV and LH2 at $44\varepsilon=165.45$ meV. The matrix elements are

$$\langle l_m|f\rangle=\frac2L\int_0^\pi\sin mx\cos x\,dx=\frac{4m}{L(m^2-1)}\quad(m\text{ even}),$$

and zero for odd $m$. The nearest level, LH1, therefore drops out by parity. For LH2 the element is $8/(3L)=0.2667$ nm$^{-1}$, and

$$\Lambda_2=\frac{12\cdot9\cdot38.10\cdot(0.2667)^2}{165.45-11.28}=1.898 .$$

LH4 adds 0.072 and LH6 adds 0.013. The closed form, with $r=0.5222$, gives $\Lambda=1.991$, so LH2 supplies about 95% of it. Then

$$\frac{m_0}{m_\parallel}=9-1.991=7.009,\qquad m_\parallel=0.143\,m_0,$$

against $0.111\,m_0$ from the diagonal terms. The coupled mass is 28% larger than the diagonal one.

**Q.** Is there evidence that does not use the same perturbation theory?

**A.** The full spin-3/2 Hamiltonian was diagonalized in a basis of polynomials that vanish at the walls, and the curvature of its lowest doublet was taken at small $k$. It gives $m_0/m_\parallel=7.0094$ along [100] and along [110], and the same value for a 5 nm well. With $\gamma_3=0$ and $\mathbf k$ along [100], where $S$ vanishes and $R$ does not, the diagonal value 9 comes back. That confirms $S$ as the source of the correction.

**Q.** How much strain would justify the diagonal mass?

**A.** More than one might guess. In the same well, offsets of 20, 40 and 100 meV give $\Lambda=1.770$, 1.595 and 1.233. At 100 meV the mass is still $0.129\,m_0$, about 16% above the diagonal value. The estimate $12\gamma_3^2\varepsilon/\delta$ would give 4.06 there, so the large-offset limit has not been reached. That limit is approached slowly: at large $\delta$ the bracket falls short of 1 by about $4/(\pi\rho)$, which decreases only as $\delta^{-1/2}$. Even at ten times the unstrained gap to LH2, which is 154 meV, the estimate is still 28% too high.

**Q.** An inversion layer is not a symmetric well. Does the argument about LH1 survive?

**A.** No. A field removes parity, and LH1 enters. With 5 meV/nm across the 10 nm well, LH1 contributes 0.306, $\Lambda$ rises to 2.266 and the mass to $0.1485\,m_0$.

As a simple inversion layer take a hard wall at $z=0$ and $V=Fz$, with $\delta=0$. Writing $z=\ell u$ with $\ell=(C/F)^{1/3}$ makes $C/\ell^2=F\ell$, so kinetic and potential energy share one scale. In $\Lambda$ that scale cancels, and within this four-band model the mass cannot depend on $F$. The split-off band also couples to the heavy hole at first order in $k$ and brings a second energy scale. With a split-off gap of 341 meV, as in GaAs, $\Lambda$ is a few per cent above the value found below and rises slowly with $F$; a smaller gap has a larger effect. At 20 meV/nm, HH1 lies at 83.61 meV, LH1 at 128.92 meV, and $|\langle l_1|k_z|h_1\rangle|=0.1256$ nm$^{-1}$. Hence

$$\Lambda_1=\frac{12\cdot9\cdot38.10\cdot(0.1256)^2}{128.92-83.61}\approx1.43 .$$

The whole sum is $\Lambda=3.217$, so $m_0/m_\parallel=5.783$ and $m_\parallel=0.173\,m_0$. At 40 meV/nm the levels move to 132.7 and 204.6 meV, while $\Lambda$ is unchanged to the digits given. Diagonalization of the full Hamiltonian again agrees.

**Q.** Would LH1 alone be enough here, as LH2 nearly was before?

**A.** No, it supplies less than half. LH2 adds 0.282 and LH3 adds 0.353, more than LH2, so the terms do not even fall steadily. The first three leave about 36% of $\Lambda$ to higher levels.

The slow convergence has two causes: the wall, where $f(0)=h_1'(0)\ne0$, and the levels of the linear potential, which rise only slowly with $m$. Integrating by parts twice,

$$(E_{lm}-E_{h1})\langle l_m|f\rangle=Ca\,l_m'(0)f(0)+\langle l_m|(H_l-E_{h1})f\rangle,$$

where $H_l$ in the last term acts as a differential expression. For high $m$ the boundary term dominates, since $l_m$ oscillates rapidly against a smooth function. Multiplying the equation for $l_m$ by $l_m'$ and integrating gives $l_m'(0)^2=F/(Ca)$, the same for all $m$. The terms of $\Lambda$ then fall as $E_{lm}^{-3}$. With $E_{lm}\propto m^{2/3}$ at high $m$ in a linear potential, this is $m^{-2}$, against $m^{-4}$ in the flat well. A truncated sum underestimates the mass, because every omitted term is positive.

**Q.** Up to what wave vector may I use this mass?

**A.** In the flat 10 nm well, compare the parabola with the full energy above the subband minimum. At $k=0.05$ nm$^{-1}$ it is too high by 0.7% of the full value along [100] and 1.4% along [110]. At 0.10 nm$^{-1}$ the excess is 3% and 7%; at 0.20 nm$^{-1}$ it is 20% and 45%.

The directional difference begins with $R$. In the unstrained flat well $h_1$ and $l_1$ are the same function, so $R$ couples HH1 to LH1 alone, across the gap $4\gamma_2\varepsilon$. Since $|R|^2$ is $3C^2\gamma_2^2k^4$ along [100] and $3C^2\gamma_3^2k^4$ along [110],

$$E_{[100]}-E_{[110]}\simeq\frac{3(\gamma_3^2-\gamma_2^2)C^2k^4}{4\gamma_2\varepsilon}.$$

At $k=0.10$ nm$^{-1}$ this is 0.072 meV, against 0.080 meV from the full energies; the remainder is of higher order. A density of states at appreciable hole filling should therefore come from the full dispersion.

**Q.** And for a real heterostructure, what else must change?

**A.** If the Luttinger parameters differ between well and barrier, $\gamma_3k_z$ in $S$ becomes a product of non-commuting factors, and the order in which they stand determines the matching conditions at the interface. That order has to come from a theory of the interface; the bulk Hamiltonian does not supply it. The closed form then no longer applies. It is lost even for uniform parameters once the barrier height is finite, because the envelopes leak into the barrier and the height sets a second energy scale. The sum for $\Lambda$ still holds in that case, but its value depends on the width and can be much larger: for $(7,2,3)$ and a 150 meV barrier it is about 3.0 in a 10 nm well and 3.5 in a 5 nm well, against 1.99 for hard walls. In an actual inversion layer $V(z)$ follows from the charge density, so it has more than one length scale and the mass may vary with density. The expression for $\Lambda$ as a sum still holds there with the self-consistent $V(z)$, provided that the parameters are uniform and the split-off band is remote.

## Computed values

```
C = hbar^2/2m0: 38.0998 meV nm^2
gamma1, gamma2, gamma3: 7.0, 2.0, 3.0; well width 10.0 nm
energy unit C(pi/L)^2: 3.7603 meV
flat well HH1: 11.281 meV
flat well LH1: 41.363 meV
flat well LH2: 165.453 meV
r: 0.52223
contribution of LH2 to Lam: 1.89792
contribution of LH4 to Lam: 0.07197
contribution of LH6 to Lam: 0.01309
Lam, closed form: 1.99062; upper bound 9.000
m0/m diagonal: 9.0000; with coupling 7.0094
m0/m full Hamiltonian [100]: 7.0094; [110]: 7.0094
m0/m full Hamiltonian, 5 nm well: 7.0094
mass diagonal: 0.1111 m0
mass with coupling: 0.1427 m0
mass ratio coupled/diagonal: 1.2840
LH offset 20 meV: Lam 1.7703, mass 0.1383 m0
LH offset 40 meV: Lam 1.5950, mass 0.1350 m0
LH offset 100 meV: Lam 1.2333, mass 0.1288 m0
biased well 5 meV/nm: LH1 part 0.3064, Lam 2.2659, mass 0.1485 m0
triangular 20 meV/nm: HH1 83.605 meV, LH1 128.921 meV
  |<l1|kz|h1>| 0.12561 1/nm; parts of Lam: LH1 1.4328, LH2 0.2819, LH3 0.3529
  Lam 3.2174; m0/m 5.7826, full 5.7826; mass 0.1729 m0
triangular 40 meV/nm: HH1 132.715 meV, LH1 204.649 meV
  |<l1|kz|h1>| 0.15826 1/nm; parts of Lam: LH1 1.4328, LH2 0.2819, LH3 0.3529
  Lam 3.2174; m0/m 5.7826, full 5.7826; mass 0.1729 m0
triangular splitting ratio on doubling k: 8.004
parabola error ratio on doubling k: 16.154
flat well, energy above HH1 minimum in meV:
k 0.05 1/nm: full [100] 0.6627, [110] 0.6581, parabola 0.6676, diagonal 0.8572
k 0.10 1/nm: full [100] 2.5868, [110] 2.5072, parabola 2.6706, diagonal 3.4290
k 0.20 1/nm: full [100] 8.8768, [110] 7.3856, parabola 10.6822, diagonal 13.7159
```
